# Rotation frequency and arm spacing of an isotropic growth spiral: verification in Python

```python
"""Rotating growth spiral of an isotropic step, V = 1 - kappa.

Result under test: a regular spiral theta = omega*t - phi(r) reaching infinity
exists at one omega, near 0.331, with asymptotic arm spacing 2*pi/omega near 19.
Units: length rho_c (critical radius), time rho_c/v_inf (v_inf: straight-step speed).
psi = r*dphi/dr;  s = psi/sqrt(1+psi^2);  kappa = curvature, positive if convex.
"""
import math
import numpy as np
from scipy.integrate import solve_ivp
from scipy.optimize import brentq


def core_series(r, omega):
    return r / 2 - omega * r**2 / 3 + omega * r**4 / 40


def slope_s(r, s, omega):
    return 1 - s / r - omega * r * math.sqrt(max(0.0, 1 - s * s))


def slope_psi(r, psi, omega):
    return (1 + psi**2) * (math.sqrt(1 + psi**2) - omega * r - psi / r)


def turns_back(r, y):
    return 1 - y[0]


def falls_to_zero(r, y):
    return y[0]


turns_back.terminal = True
falls_to_zero.terminal = True
R_START = 1e-3


def shoot(omega):
    """Return (+1, radius) if the curve turns back, (-1, radius) if s hits 0."""
    sol = solve_ivp(lambda r, y: [slope_s(r, y[0], omega)], (R_START, 40.0),
                    [core_series(R_START, omega)], method="DOP853",
                    rtol=1e-12, atol=1e-14, events=(turns_back, falls_to_zero))
    assert sol.status == 1, "no failure detected"
    if len(sol.t_events[0]):
        return 1, sol.t_events[0][0]
    return -1, sol.t_events[1][0]


# Bracket from the analytic bounds, then bisection
low, high = 3 / 16, math.sqrt(3)
kind_low, radius_low = shoot(low)
kind_high, radius_high = shoot(high)
assert kind_low == 1 and radius_low <= 3 / (4 * low)
assert kind_high == -1 and radius_high <= math.sqrt(3) / high
kind_circle, radius_circle = shoot(0.0)
assert kind_circle == 1 and abs(radius_circle - 2) < 1e-8
print("Lower bracket omega:", low, " turns back at r =", round(radius_low, 4), "rho_c")
print("Upper bracket omega:", round(high, 6), " s = 0 at r =", round(radius_high, 4), "rho_c")
print("omega = 0 circle turns back at r =", round(radius_circle, 6), "rho_c")
bisections = 46
for step in range(1, bisections + 1):
    middle = 0.5 * (low + high)
    kind, radius = shoot(middle)
    if kind == 1:
        low = middle
    else:
        high = middle
    if step in (1, 2, 3, 4, 10, 20, 30, 40):
        word = "turns back" if kind == 1 else "s = 0"
        print(f"Bisection {step:2d}: omega = {middle:.10f}, {word} at r = {radius:.3f} rho_c")
omega = 0.5 * (low + high)
spacing = 2 * math.pi / omega
print(f"Number of bisections: {bisections}, final bracket width: {high - low:.1e}")
print(f"omega by shooting = {omega:.9f} v_inf/rho_c")
print(f"Asymptotic arm spacing = {spacing:.6f} rho_c")
assert abs(omega - 0.331) < 5e-4 and abs(spacing - 19) < 0.1

# The two failures are separated by one threshold throughout the bracket
for trial in (0.20, 0.25, 0.30, 0.32, 0.34, 0.40, 0.60, 1.0, 1.5):
    assert shoot(trial)[0] == (1 if trial < omega else -1)


# Independent determination: far-field condition imposed and matched inside
def inward(om, r_far, r_end):
    sol = solve_ivp(lambda r, y: [slope_psi(r, y[0], om)], (r_far, r_end),
                    [om * r_far], method="LSODA", rtol=1e-11, atol=1e-12)
    assert sol.success
    return sol.y[0, -1]


R_MATCH = 2.0


def mismatch(om):
    out = solve_ivp(lambda r, y: [slope_s(r, y[0], om)], (R_START, R_MATCH),
                    [core_series(R_START, om)], method="DOP853",
                    rtol=1e-12, atol=1e-14)
    psi = inward(om, 30.0, R_MATCH)
    return out.y[0, -1] - psi / math.sqrt(1 + psi**2)


omega_match = brentq(mismatch, 0.30, 0.36, xtol=1e-12)
print(f"omega by two-sided matching at r = {R_MATCH} rho_c: {omega_match:.9f}")
print(f"Difference of the two determinations: {abs(omega_match - omega):.1e}")
assert abs(omega_match - omega) < 1e-7

# Far-field expansion and local growth rate of deviations
r_test = 80.0
psi_test = inward(omega, 150.0, r_test)
three_terms = omega * r_test + omega + (omega - 1 / (2 * omega)) / r_test
scaled_rest = (psi_test - three_terms) * r_test**2
predicted_rest = omega + 1 / omega
print(f"psi at r = 80 rho_c: {psi_test:.6f}, three-term expansion: {three_terms:.6f}")
print(f"Remainder times r^2: {scaled_rest:.3f}, predicted limit: {predicted_rest:.3f}")
assert abs(scaled_rest / predicted_rest - 1) < 0.08
d_psi = 1e-4
rate = (slope_psi(r_test, psi_test + d_psi, omega)
        - slope_psi(r_test, psi_test - d_psi, omega)) / (2 * d_psi)
rate_ratio = rate / (omega * r_test)**2
print(f"Deviation growth rate / (omega r)^2 at r = 80 rho_c: {rate_ratio:.4f}")
assert abs(rate_ratio - 1) < 0.03

# Inner profile, and the velocity law from Cartesian differences
R_JOIN = 6.0


def inner_rhs(r, y):
    s = y[0]
    return [slope_s(r, s, omega), s / (r * math.sqrt(1 - s * s))]


inner = solve_ivp(inner_rhs, (R_START, R_JOIN),
                  [core_series(R_START, omega), R_START / 2], method="DOP853",
                  rtol=1e-12, atol=1e-14, max_step=0.05, dense_output=True)
assert inner.success


def speed_and_curvature(phase, om, r, d=0.02):
    radii = r + d * np.arange(-2, 3)
    angles = np.array([-phase(q) for q in radii])
    x, y = radii * np.cos(angles), radii * np.sin(angles)
    first = np.array([1, -8, 0, 8, -1]) / (12 * d)
    second = np.array([-1, 16, -30, 16, -1]) / (12 * d * d)
    x1, y1, x2, y2 = first @ x, first @ y, second @ x, second @ y
    length = math.hypot(x1, y1)
    curvature = -(x1 * y2 - y1 * x2) / length**3
    speed = om * (y[2] * y1 + x[2] * x1) / length
    return speed, curvature


for r in (0.5, 2.0, 5.0):
    speed, curvature = speed_and_curvature(lambda q: inner.sol(q)[1], omega, r)
    s_here = inner.sol(r)[0]
    psi_here = s_here / math.sqrt(1 - s_here**2)
    print(f"r = {r} rho_c: psi = {psi_here:.5f}, kappa = {curvature:.5f} /rho_c, "
          f"V = {speed:.5f} v_inf")
    assert abs(speed - (1 - curvature)) < 1e-5
speed_a, curvature_a = speed_and_curvature(lambda q: q / 2, 0.5, 2.0)
print(f"Archimedean guess at r = 2 rho_c: V = {speed_a:.4f}, "
      f"1 - kappa = {1 - curvature_a:.4f} v_inf")
print(f"Archimedean arm spacing: {2 * math.pi / 0.5:.4f} rho_c")
assert abs(speed_a - 1 + curvature_a) > 0.1

# Outer profile and arm positions on the ray tangent to the step at the centre
outer = solve_ivp(lambda r, y: [slope_psi(r, y[0], omega), y[0] / r],
                  (150.0, R_JOIN), [omega * 150.0, 0.0], method="Radau",
                  rtol=1e-8, atol=1e-9, dense_output=True)
assert outer.success
s_join, phi_join = inner.sol(R_JOIN)
psi_join = s_join / math.sqrt(1 - s_join**2)
print(f"psi at r = 6 rho_c: outward {psi_join:.5f}, inward {outer.y[0, -1]:.5f}")
assert abs(psi_join - outer.y[0, -1]) < 1e-4
shift = phi_join - outer.y[1, -1]
arms = [brentq(lambda r: outer.sol(r)[1] + shift - 2 * math.pi * n, R_JOIN, 149.0)
        for n in range(1, 7)]
gaps = np.diff([0.0] + arms)
for n in range(6):
    print(f"Arm {n + 1}: r = {arms[n]:.3f} rho_c, gap to previous = {gaps[n]:.3f} rho_c")
middle_radius = 0.5 * (arms[4] + arms[5])
gap_formula = spacing / (1 + 1 / middle_radius)
print(f"Last gap from spacing/(1+1/r): {gap_formula:.3f} rho_c")
assert abs(gaps[5] - gap_formula) < 0.03 and np.all(gaps < spacing)


# Time evolution of a straight step; outer end perpendicular to a circular wall
def rotation_rate(cells, wall=8.0, t_first=60.0, t_last=80.0):
    h = wall / cells
    edges = h * np.arange(cells + 1)
    centres = edges[:-1] + h / 2

    def rhs(t, theta):
        psi_edge = np.zeros(cells + 1)
        psi_edge[1:-1] = -edges[1:-1] * np.diff(theta) / h
        flux = edges * psi_edge / np.sqrt(1 + psi_edge**2)
        kappa = np.diff(flux) / (centres * h)
        psi_mid = 0.5 * (psi_edge[1:] + psi_edge[:-1])
        return np.sqrt(1 + psi_mid**2) * (1 - kappa) / centres

    options = dict(method="LSODA", rtol=1e-8, atol=1e-9, lband=1, uband=1)
    one = solve_ivp(rhs, (0.0, t_first), np.zeros(cells), **options)
    assert one.success
    two = solve_ivp(rhs, (t_first, t_last), one.y[:, -1], **options)
    assert two.success
    rates = (two.y[:, -1] - one.y[:, -1]) / (t_last - t_first)
    return rates.mean(), np.ptp(rates)


rate_coarse, spread_coarse = rotation_rate(100)
rate_fine, spread_fine = rotation_rate(200)
rate_limit = (4 * rate_fine - rate_coarse) / 3
print("Time evolution: wall radius 8 rho_c, rate from t = 60 to 80 rho_c/v_inf")
print(f"Rotation rate, 100 cells: {rate_coarse:.6f}, 200 cells: {rate_fine:.6f} v_inf/rho_c")
print(f"Extrapolated rotation rate: {rate_limit:.6f} v_inf/rho_c")
print(f"Spread of the rate over radius (200 cells): {spread_fine:.1e}")
assert max(spread_coarse, spread_fine) < 1e-5
assert abs(rate_fine - omega) < abs(rate_coarse - omega) / 2.5
assert abs(rate_limit - omega) < 1e-4

# Worked example with round model parameters
rho_c, v_inf, height = 10.0, 2.0, 0.3
angular = omega * v_inf / rho_c
period = 2 * math.pi / angular
arm_distance = spacing * rho_c
print(f"Model: rho_c = {rho_c} nm, v_inf = {v_inf} nm/s, step height = {height} nm")
print(f"Angular frequency = {angular:.6f} rad/s, period = {period:.3f} s")
print(f"Asymptotic arm spacing = {arm_distance:.3f} nm")
print(f"Vertical growth rate = {height / period:.6f} nm/s")
print(f"Asymptotic mean slope = {height / arm_distance:.6f} (dimensionless)")
print("PASS")
```

It prints:

```
Lower bracket omega: 0.1875  turns back at r = 2.4451 rho_c
Upper bracket omega: 1.732051  s = 0 at r = 0.8684 rho_c
omega = 0 circle turns back at r = 2.0 rho_c
Bisection  1: omega = 0.9597754038, s = 0 at r = 1.577 rho_c
Bisection  2: omega = 0.5736377019, s = 0 at r = 2.693 rho_c
Bisection  3: omega = 0.3805688509, s = 0 at r = 4.350 rho_c
Bisection  4: omega = 0.2840344255, turns back at r = 3.043 rho_c
Bisection 10: omega = 0.3307932878, turns back at r = 5.277 rho_c
Bisection 20: omega = 0.3309567906, turns back at r = 6.420 rho_c
Bisection 30: omega = 0.3309580608, s = 0 at r = 8.508 rho_c
Bisection 40: omega = 0.3309580602, turns back at r = 8.496 rho_c
Number of bisections: 46, final bracket width: 2.2e-14
omega by shooting = 0.330958060 v_inf/rho_c
Asymptotic arm spacing = 18.984838 rho_c
omega by two-sided matching at r = 2.0 rho_c: 0.330958060
Difference of the two determinations: 2.6e-12
psi at r = 80 rho_c: 26.793368, three-term expansion: 26.792855
Remainder times r^2: 3.279, predicted limit: 3.352
Deviation growth rate / (omega r)^2 at r = 80 rho_c: 1.0120
r = 0.5 rho_c: psi = 0.22860, kappa = 0.83868 /rho_c, V = 0.16132 v_inf
r = 2.0 rho_c: psi = 0.80132, kappa = 0.48346 /rho_c, V = 0.51654 v_inf
r = 5.0 rho_c: psi = 1.84957, kappa = 0.21298 /rho_c, V = 0.78702 v_inf
Archimedean guess at r = 2 rho_c: V = 0.7071, 1 - kappa = 0.4697 v_inf
Archimedean arm spacing: 12.5664 rho_c
psi at r = 6 rho_c: outward 2.19295, inward 2.19295
Arm 1: r = 17.013 rho_c, gap to previous = 17.013 rho_c
Arm 2: r = 35.363 rho_c, gap to previous = 18.349 rho_c
Arm 3: r = 53.958 rho_c, gap to previous = 18.595 rho_c
Arm 4: r = 72.661 rho_c, gap to previous = 18.703 rho_c
Arm 5: r = 91.426 rho_c, gap to previous = 18.765 rho_c
Arm 6: r = 110.230 rho_c, gap to previous = 18.804 rho_c
Last gap from spacing/(1+1/r): 18.798 rho_c
Time evolution: wall radius 8 rho_c, rate from t = 60 to 80 rho_c/v_inf
Rotation rate, 100 cells: 0.330999, 200 cells: 0.330968 v_inf/rho_c
Extrapolated rotation rate: 0.330958 v_inf/rho_c
Spread of the rate over radius (200 cells): 1.0e-10
Model: rho_c = 10.0 nm, v_inf = 2.0 nm/s, step height = 0.3 nm
Angular frequency = 0.066192 rad/s, period = 94.924 s
Asymptotic arm spacing = 189.848 nm
Vertical growth rate = 0.003160 nm/s
Asymptotic mean slope = 0.001580 (dimensionless)
PASS
```
